# Valley interference in the exchange of two silicon donors: verification in Python

```python
# Two donors in a six-valley (silicon-like) crystal, Heitler-London exchange.
# Result under test, for a lattice vector R and c_j = cos(k0*R_j), j = x,y,z:
#   overlap  S = sum_j w_j c_j s_j(R)
#   exchange J = E_triplet - E_singlet = 2 (S^2 D - X)/(1 - S^4),
#   X = 2 S h_AB + K, with h_AB linear and K quadratic in w_j c_j.
# w_j: weight of the valley pair +-j (1/3 each for the symmetric donor state);
# s_j, h_j, K_jl: smooth integrals over valley envelopes F_j; D: direct energy.
# Along exact [100] the y,z valleys have c = 1 and decay smoothly.
# Hartree atomic units throughout.
from types import SimpleNamespace
import numpy as np
from scipy import fft
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize
from pyscf import gto

pi = np.pi
nodes, node_weights = np.polynomial.legendre.leggauss(24)
U2 = ((nodes + 1) / 2) ** 2
UW = node_weights / 2


def coulomb(rho, d):
    """Mean 1/|r| for a normalized Gaussian exp(-sum rho_i (r_i-d_i)^2)."""
    rd2 = rho * d**2
    s2 = rho.mean(-1) / (1 + rd2.sum(-1))
    su = s2[..., None] * U2
    product = 1.0
    exponent = 0.0
    for i in range(3):
        den = rho[..., i, None] * (1 - U2) + su
        product = product * (rho[..., i, None] / den)
        exponent = exponent + rd2[..., i, None] * su / den
    return 2 / np.sqrt(pi) * np.sqrt(s2) * ((np.sqrt(product) * np.exp(-exponent)) @ UW)


def primitive_pairs(e, shift, inv_mass):
    """Products of Gaussians at the origin and at shift."""
    p = e[:, None, :] + e[None, :, :]
    mu = e[:, None, :] * e[None, :, :] / p
    centre = e[None, :, :] * shift / p
    overlap = np.prod(np.sqrt(pi / p), axis=-1) * np.exp(-(mu * shift**2).sum(-1))
    kinetic = overlap * (mu * (1 - 2 * mu * shift**2) * inv_mass).sum(-1)
    return p, centre, overlap, kinetic


def solve_donor(e, inv_mass, eps):
    p, centre, overlap, kinetic = primitive_pairs(e, np.zeros(3), inv_mass)
    h = kinetic - overlap * coulomb(p, centre) / eps
    values, vectors = eigh(h, overlap)
    return values[0], vectors[:, 0]


def make_model(transverse, longitudinal, m_t, m_l, eps):
    exps, inv_masses = [], []
    for j in range(3):
        e = np.column_stack([transverse] * 3)
        e[:, j] = longitudinal
        m = np.full(3, 1 / m_t)
        m[j] = 1 / m_l
        exps.append(e)
        inv_masses.append(m)
    energy, coef = solve_donor(exps[0], inv_masses[0], eps)
    return SimpleNamespace(exps=exps, inv=inv_masses, eps=eps, E=energy,
                           coef=coef * np.sign(coef.sum()))


def density(model, j, shift):
    p, centre, overlap, kinetic = primitive_pairs(model.exps[j], shift, model.inv[j])
    cc = np.outer(model.coef, model.coef)
    return ((cc * overlap).ravel(), p.reshape(-1, 3), centre.reshape(-1, 3),
            (cc * kinetic).sum())


def attraction(den, point):
    return den[0] @ coulomb(den[1], den[2] - point)


def repulsion(d1, d2, offset):
    p, q = d1[1][:, None, :], d2[1][None, :, :]
    distance = d1[2][:, None, :] - d2[2][None, :, :] - offset
    return d1[0] @ coulomb(p * q / (p + q), distance) @ d2[0]


def envelope_integrals(model, R):
    R = np.asarray(R, float)
    zero = np.zeros(3)
    ab = [density(model, j, R) for j in range(3)]
    aa = [density(model, j, zero) for j in range(3)]
    s = np.array([d[0].sum() for d in ab])
    near_a = np.array([attraction(d, zero) for d in ab])
    near_b = np.array([attraction(d, R) for d in ab])
    h = np.array([d[3] for d in ab]) - (near_a + near_b) / model.eps
    v = -np.array([attraction(d, R) for d in aa]) / model.eps
    K, C = np.zeros((3, 3)), np.zeros((3, 3))
    for j in range(3):
        for l in range(j, 3):
            K[j, l] = K[l, j] = repulsion(ab[j], ab[l], zero) / model.eps
            C[j, l] = C[l, j] = repulsion(aa[j], aa[l], R) / model.eps
    return SimpleNamespace(s=s, h=h, v=v, K=K, C=C, near_a=near_a, E=model.E)


def exchange(q, c, w):
    wc = np.asarray(w) * np.asarray(c)
    S = wc @ q.s
    D = 2 * (q.E + w @ q.v) + w @ q.C @ w
    X = 2 * S * (wc @ q.h) + wc @ q.K @ wc
    return 2 * (S**2 * D - X) / (1 - S**4)


# ---- test: anisotropic Coulomb kernel against momentum-space angular integral
for rl, rt, dist in [(3.0, 0.8, 0.0), (3.0, 0.8, 1.5), (0.7, 0.2, 6.0)]:
    def angular(m):
        width = m**2 / rl + (1 - m**2) / rt
        return np.exp(-(m * dist) ** 2 / width) / np.sqrt(width)
    reference = 2 / np.sqrt(pi) * quad(angular, 0, 1, epsabs=1e-12)[0]
    value = coulomb(np.array([rl, rt, rt]), np.array([dist, 0, 0]))
    assert abs(value / reference - 1) < 1e-4

# ---- test: isotropic limit against pyscf integrals and a 2x2 diagonalization
iso_exp = 0.05 * 2.8 ** np.arange(8)
iso = make_model(iso_exp, iso_exp, 1.0, 1.0, 1.0)
assert abs(iso.E + 0.5) < 1e-3
mol = gto.Mole()
mol.atom = [['H', (0, 0, 0)], ['H', (3, 0, 0)]]
mol.unit = 'Bohr'
mol.verbose = 0
mol.basis = {'H': [[0] + [[float(e), float(c / (2 * e / pi) ** 0.75)]
                          for e, c in zip(iso_exp, iso.coef)]]}
mol.build(False, False)
ov = mol.intor('int1e_ovlp')
h1 = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e').reshape(2, 2, 2, 2)
direct = h1[0, 0] + h1[1, 1] + eri[0, 0, 1, 1]
swap = 2 * ov[0, 1] * h1[0, 1] + eri[0, 1, 0, 1]
levels = eigh([[direct, swap], [swap, direct]],
              [[1, ov[0, 1] ** 2], [ov[0, 1] ** 2, 1]], eigvals_only=True)
third = np.full(3, 1 / 3)
ones = np.ones(3)
J_iso = exchange(envelope_integrals(iso, [3, 0, 0]), ones, third)
assert abs(J_iso / (levels[1] - levels[0]) - 1) < 1e-3

# ---- model parameters and variational donor envelope
m_t, m_l, eps, lattice = 0.2, 0.9, 12.0, 10.0
k0 = 0.85 * 2 * pi / lattice
bohr_eff = eps / m_t
k_index = np.arange(8)


def gaussian_exponents(par):
    tr = np.exp(par[0] + par[1] * k_index) / bohr_eff**2
    return tr, tr * np.exp(par[2] + par[3] * k_index)


def trial_energy(par):
    tr, lo = gaussian_exponents(par)
    if par[1] < 0.5:
        return 0.0
    return solve_donor(np.column_stack([lo, tr, tr]),
                       np.array([1 / m_l, 1 / m_t, 1 / m_t]), eps)[0] * 1e3


fit = minimize(trial_energy, [np.log(0.09), np.log(2.8), np.log(3.0), 0.0],
               method='Nelder-Mead', options=dict(maxiter=700, xatol=1e-4, fatol=1e-8))
donor = make_model(*gaussian_exponents(fit.x), m_t, m_l, eps)


def exponential_energy(log_ab):
    a, b = np.exp(log_ab)
    if b >= a:
        return 0.0
    ecc = np.sqrt(1 - (b / a) ** 2)
    return 1e3 * ((2 / (m_t * a**2) + 1 / (m_l * b**2)) / 6
                  - np.arcsin(ecc) / (ecc * a * eps))


simple = minimize(exponential_energy, np.log([48.0, 27.0]), method='Nelder-Mead',
                  options=dict(xatol=1e-6, fatol=1e-9))
a_rad, b_rad = np.exp(simple.x)
E_simple = simple.fun / 1e3
# The richer variational function must lie lower, but not by much.
assert donor.E < E_simple and abs(donor.E / E_simple - 1) < 0.03


def closed_overlap(R, j):
    scale = np.full(3, a_rad)
    scale[j] = b_rad
    r = np.linalg.norm(np.asarray(R) / scale)
    return np.exp(-r) * (1 + r + r * r / 3)


# ---- test: complete oscillating wave functions on a 3D grid
step = 3.2
shape, origin = (200, 150, 150), (80, 60, 70)
axes = [(np.arange(n) - o) * step for n, o in zip(shape, origin)]
R_test = lattice / 2 * np.array([20, 12, 4])
G = 4 * pi / lattice
beta = 0.2   # second plane wave in the periodic Bloch part


def full_state(shift):
    psi = np.zeros(shape)
    for j in range(3):
        g = [np.exp(-donor.exps[j][:, i, None] * (axes[i] - shift[i]) ** 2)
             for i in range(3)]
        x = axes[j] - shift[j]
        g[j] = g[j] * (np.cos(k0 * x) + beta * np.cos((k0 - G) * x))
        xy = (donor.coef[:, None, None] * g[0][:, :, None] * g[1][:, None, :])
        psi += (xy.reshape(8, -1).T @ g[2]).reshape(shape)
    return psi * 2 / np.sqrt(6 * (1 + beta**2))


psi_a = full_state(np.zeros(3))
norm = (psi_a**2).sum() * step**3
rho_ab = psi_a * full_state(R_test) / norm
S_grid = rho_ab.sum() * step**3
qx = 2 * pi * fft.fftfreq(shape[0], step)[:, None, None]
qy = 2 * pi * fft.fftfreq(shape[1], step)[None, :, None]
qz = 2 * pi * fft.rfftfreq(shape[2], step)[None, None, :]
q2 = qx**2 + qy**2 + qz**2
cutoff = 250.0   # range of the truncated Coulomb kernel, avoids periodic images
q2[0, 0, 0] = 1.0
kernel = 4 * pi * (1 - np.cos(np.sqrt(q2) * cutoff)) / q2
kernel[0, 0, 0] = 2 * pi * cutoff**2
potential = fft.irfftn(fft.rfftn(rho_ab) * kernel, s=shape)
K_grid = (rho_ab * potential).sum() * step**3 / eps
V_grid = potential[origin]
q_test = envelope_integrals(donor, R_test)
c_test = np.cos(k0 * R_test)
wc, wabs = c_test / 3, abs(c_test) / 3
S_form, V_form, K_form = wc @ q_test.s, wc @ q_test.near_a, wc @ q_test.K @ wc
dev_S = abs(S_grid - S_form) / (wabs @ q_test.s)
dev_V = abs(V_grid - V_form) / (wabs @ q_test.near_a)
dev_K = abs(K_grid - K_form) / (wabs @ q_test.K @ wabs)
# 5 percent: allowance for the neglected intervalley products.
assert max(dev_S, dev_V, dev_K) < 0.05
# Without the valley phases the overlap would be clearly wrong.
assert abs(S_grid - q_test.s.mean()) > 0.2 * q_test.s.mean()

# ---- test: closed overlap of anisotropic exponentials by grid summation
X, Y, Z = np.meshgrid(*axes, indexing='ij', sparse=True)


def exponential_envelope(sh):
    r = np.sqrt(((X - sh[0]) / b_rad) ** 2 + ((Y - sh[1]) / a_rad) ** 2
                + ((Z - sh[2]) / a_rad) ** 2)
    return np.exp(-r) / np.sqrt(pi * a_rad**2 * b_rad)


S_sum = (exponential_envelope(np.zeros(3)) * exponential_envelope(R_test)).sum() * step**3
assert abs(S_sum / closed_overlap(R_test, 0) - 1) < 5e-3

# ---- exact [100] separations
trans_w = np.array([0, 0.5, 0.5])
n100 = np.arange(12, 25)
rows100, ratio, ripple = [], [], []
for n in n100:
    R = np.array([n * lattice, 0, 0])
    q = envelope_integrals(donor, R)
    c = np.cos(k0 * R)
    rows100.append((R[0], (c @ q.s) / 3, exchange(q, c, third), exchange(q, c, trans_w)))
    ratio.append(q.s[0] / q.s[1])
    up, mid, down = [exchange(q, np.array([cx, 1, 1]), third) for cx in (1, 0, -1)]
    ripple.append((up - down) / (2 * mid))
    if n == 16:
        q160 = q
rows100 = np.array(rows100)
J_trans = rows100[:, 3]
assert np.all(J_trans > 0) and np.all(np.diff(J_trans) < 0)
assert np.max(abs(np.diff(np.log(J_trans), 2))) < 0.05
assert np.all(np.diff(ratio) < 0)
assert abs(ripple[-1]) < 0.5 * abs(ripple[0])
R160 = [160.0, 0, 0]
assert abs(closed_overlap(R160, 1) / q160.s[1] - 1) < 0.15

# Interference can cancel S; then Heitler-London leaves -2K.
c_cancel = np.array([0, -1, 1])
J_cancel = exchange(q160, c_cancel, third)
assert abs(c_cancel @ q160.s) < 1e-10 and J_cancel < 0

# ---- [110] separations, with and without valley phases
rows110 = []
for n in range(20, 30):
    R = lattice / 2 * np.array([n, n, 0])
    q = envelope_integrals(donor, R)
    c = np.cos(k0 * R)
    rows110.append((np.linalg.norm(R), (c @ q.s) / 3, exchange(q, c, third),
                    exchange(q, ones, third)))
rows110 = np.array(rows110)
assert rows110[1, 2] > 2 * abs(rows110[0, 2])      # farther, yet stronger
assert np.any(np.diff(rows110[:, 2]) > 0)
assert np.all(np.diff(rows110[:, 3]) < 0)          # no phases: monotone decay

# ---- moving one donor by a site away from the exact axis
moved = []
for R in ([160, 0, 0], [165, 5, 0], [160, 5, 5], [160, 10, 0]):
    R = np.array(R, float)
    moved.append((R, exchange(envelope_integrals(donor, R), np.cos(k0 * R), third)))
assert abs(moved[1][1]) < 0.3 * moved[0][1]

to_meV = physical_constants['Hartree energy in eV'][0] * 1e3
print(f"masses m_t, m_l = {m_t}, {m_l} m_e; permittivity {eps}")
print(f"lattice constant {lattice} bohr; k0 = {k0:.4f} 1/bohr")
print(f"valley wavelength 2pi/k0 = {2*pi/k0:.3f} bohr")
print(f"donor energy, Gaussian envelope = {donor.E*1e3:.4f} mHa")
print(f"donor energy, exponential envelope = {E_simple*1e3:.4f} mHa")
print(f"exponential radii a, b = {a_rad:.2f}, {b_rad:.2f} bohr")
print("grid test at R =", R_test, "bohr; cosines", np.round(c_test, 4))
print(f"overlap: full {S_grid:.5f}, phase formula {S_form:.5f}")
print(f"<A|1/r_A|B>: full {V_grid:.4e}, formula {V_form:.4e} 1/bohr")
print(f"K: full {K_grid*1e6:.4f}, formula {K_form*1e6:.4f} uHa")
print(f"deviations S, V, K / phase-free scale: {dev_S:.4f} {dev_V:.4f} {dev_K:.4f}")
print("[100]: R/bohr, S, J/uHa, J transverse-only/uHa, s_x/s_y, ripple")
for row, ra, ri in zip(rows100, ratio, ripple):
    print(f"{row[0]:5.0f} {row[1]:8.5f} {row[2]*1e6:9.4f} {row[3]*1e6:9.4f} {ra:.4f} {ri:.4f}")
print("(ripple = half the spread of J for cos(k0 R)=+1,-1, over J at 0)")
print(f"R=160 bohr: s_x, s_y = {q160.s[0]:.5f}, {q160.s[1]:.5f}")
print(f"closed form: s_x, s_y = {closed_overlap(R160,0):.5f}, {closed_overlap(R160,1):.5f}")
print(f"R=160 bohr, phases (0,-1,1), S=0: J = {J_cancel*1e6:.4f} uHa")
print("[110]: |R|/bohr, S, J/uHa, J with all cosines set to 1/uHa")
for row in rows110:
    print(f"{row[0]:7.2f} {row[1]:8.5f} {row[2]*1e6:9.4f} {row[3]*1e6:9.4f}")
print("one donor moved: R/bohr, J/uHa")
for R, J in moved:
    print(f"({R[0]:.0f},{R[1]:.0f},{R[2]:.0f}) {J*1e6:9.4f}")
print(f"J at (160,0,0) = {moved[0][1]*to_meV:.4f} meV")
print(f"J at (165,5,0) = {moved[1][1]*to_meV:.4f} meV")
print("all good")
```

Running it gives:

```
masses m_t, m_l = 0.2, 0.9 m_e; permittivity 12.0
lattice constant 10.0 bohr; k0 = 0.5341 1/bohr
valley wavelength 2pi/k0 = 11.765 bohr
donor energy, Gaussian envelope = -1.0709 mHa
donor energy, exponential envelope = -1.0697 mHa
exponential radii a, b = 45.37, 26.68 bohr
grid test at R = [100.  60.  20.] bohr; cosines [-1.     0.809 -0.309]
overlap: full -0.01808, phase formula -0.01824
<A|1/r_A|B>: full -2.3212e-04, formula -2.3119e-04 1/bohr
K: full 0.5784, formula 0.5287 uHa
deviations S, V, K / phase-free scale: 0.0008 0.0004 0.0015
[100]: R/bohr, S, J/uHa, J transverse-only/uHa, s_x/s_y, ripple
  120  0.29943  138.0403  291.5894 0.2758 0.2345
  130  0.28372  117.9519  222.3630 0.2345 0.1980
  140  0.24404   85.1076  168.0879 0.1985 0.1669
  150  0.19915   56.0726  126.0093 0.1671 0.1402
  160  0.16504   37.8435   93.7378 0.1400 0.1175
  170  0.14470   28.0018   69.2374 0.1165 0.0980
  180  0.13175   22.0416   50.8091 0.0963 0.0815
  190  0.11915   17.1470   37.0643 0.0791 0.0675
  200  0.10439   12.6323   26.8900 0.0645 0.0557
  210  0.08895    8.8632   19.4101 0.0522 0.0459
  220  0.07522    6.1266   13.9450 0.0420 0.0376
  230  0.06424    4.3042    9.9745 0.0335 0.0307
  240  0.05555    3.0936    7.1049 0.0265 0.0251
(ripple = half the spread of J for cos(k0 R)=+1,-1, over J at 0)
R=160 bohr: s_x, s_y = 0.03673, 0.26242
closed form: s_x, s_y = 0.04724, 0.25503
R=160 bohr, phases (0,-1,1), S=0: J = -0.6274 uHa
[110]: |R|/bohr, S, J/uHa, J with all cosines set to 1/uHa
 141.42  0.01859    0.3544   54.0348
 148.49  0.17204   38.0523   41.6732
 155.56  0.05294    4.2794   32.0468
 162.63  0.09350   11.4336   24.5838
 169.71  0.09202   10.6186   18.8199
 176.78  0.04057    2.3163   14.3825
 183.85  0.09673   10.6279   10.9757
 190.92  0.02834    1.0983    8.3660
 197.99  0.07207    5.6721    6.3707
 205.06  0.03762    1.6692    4.8475
one donor moved: R/bohr, J/uHa
(160,0,0)   37.8435
(165,5,0)   -0.0746
(160,5,5)   36.3749
(160,10,0)   22.7877
J at (160,0,0) = 1.0298 meV
J at (165,5,0) = -0.0020 meV
all good
```
